# Does discarding an imaginary mode leave a usable harmonic free energy?: test program

```python
"""
Result under test: for a mode with V(x) = a x^2/2 + b x^4/4 (b > 0) the harmonic
free energy diverges as (kT/2) ln a when a -> 0+, while the true free energy is
finite for every a. Discarding the mode for a < 0 removes a degree of freedom
and leaves its free energy out of the difference between phases; how much this
matters depends on its size against the rest of that difference.
Symbols: a, b force constants (eV/A^2, eV/A^4); mass in u; T in K;
quantum = hbar*omega in eV; kappa = trial harmonic force constant.
Energies are in eV internally and are printed in meV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, i0e

KB = sc.k / sc.e                                         # eV/K
HBAR2 = sc.hbar**2 / (sc.atomic_mass * sc.e) * 1e20      # eV A^2 u
PER_CM = sc.e / (sc.h * sc.c * 100)                      # cm^-1 per eV
MASS, B4, T0 = 50.0, 10.0, 300.0
kT0 = KB * T0


def quantum_of(a, mass=MASS):
    return np.sqrt(HBAR2 * a / mass)


def f_harm(quantum, T):
    u = quantum / (KB * T)
    return quantum / 2 + KB * T * np.log(-np.expm1(-u))


def x2_harm(kappa, T):
    w = quantum_of(kappa)
    return w / (2 * kappa) / np.tanh(w / (2 * KB * T))


def solve(a, b=B4, mass=MASS, half=1.6, n=401):
    """Levels and thermal-average data from a sinc-grid Hamiltonian."""
    x = np.linspace(-half, half, n)
    dx = x[1] - x[0]
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2)
    kin = kin * np.where(d % 2 == 0, 1.0, -1.0) * HBAR2 / (2 * mass * dx**2)
    levels, vec = np.linalg.eigh(kin + np.diag(a * x**2 / 2 + b * x**4 / 4))
    return levels, (vec**2).T @ x**2


def f_levels(levels, T):
    e0 = levels[0]
    return e0 - KB * T * np.log(np.sum(np.exp(-(levels - e0) / (KB * T))))


def mean_levels(levels, values, T):
    p = np.exp(-(levels - levels[0]) / (KB * T))
    return np.sum(p * values) / np.sum(p)


def heat_capacity(levels, T):
    """In units of k, from the energy variance."""
    e = levels - levels[0]
    var = mean_levels(levels, e**2, T) - mean_levels(levels, e, T)**2
    return var / (KB * T)**2


def classical(a, T):
    """Classical free energy and mean curvature by quadrature."""
    kT = KB * T
    weight = lambda x: np.exp(-(a * x**2 / 2 + B4 * x**4 / 4) / kT)
    z = 2 * quad(weight, 0, 2, epsabs=1e-12)[0]
    curv = 2 * quad(lambda x: (a + 3 * B4 * x**2) * weight(x), 0, 2,
                    epsabs=1e-12)[0] / z
    inverse_wavelength = np.sqrt(MASS * kT / (2 * np.pi * HBAR2))
    return -kT * np.log(z * inverse_wavelength), curv


# Harmonic formula against the explicit level sum, and its logarithmic limit
for a in (10.0, 1.0, 1e-3):
    w = quantum_of(a)
    ladder = (np.arange(100000) + 0.5) * w
    assert abs(f_levels(ladder, T0) - f_harm(w, T0)) < 1e-9
soft_ladder = (np.arange(200000) + 0.5) * quantum_of(1e-3)
softer_ladder = (np.arange(200000) + 0.5) * quantum_of(1e-5)
drop = f_levels(soft_ladder, T0) - f_levels(softer_ladder, T0)
assert abs(drop - kT0 * np.log(10)) < 1e-6
# Grid solver against the exact oscillator
assert abs(f_levels(solve(10.0, b=0.0)[0], T0) - f_harm(quantum_of(10.0), T0)) < 1e-8

print(f"mass {MASS:.0f} u, b = {B4:.0f} eV/A^4, T = {T0:.0f} K, kT = {kT0*1e3:.2f} meV")
print(f"harmonic F falls by {drop*1e3:.2f} meV when a falls 100-fold")
print(f"crossover force constant sqrt(b kT) = {np.sqrt(B4*kT0):.3f} eV/A^2")


# Rigorous bounds on the true free energy
def upper(kappa, a, T):
    s = x2_harm(kappa, T)
    return f_harm(quantum_of(kappa), T) + (a - kappa) * s / 2 + 0.75 * B4 * s**2


def lower(kappa, a, T):
    return f_harm(quantum_of(kappa), T) - (kappa - a)**2 / (4 * B4)


print("F of the mode at 300 K in meV; a in eV/A^2")
print("      a   harmonic      true   lower bound  upper bound")
for a in (4.0, 1.0, 0.1, 0.01, 0.001, 0.0, -1.0):
    true = f_levels(solve(a)[0], T0)
    opts = dict(bounds=(1e-4, 20.0), method="bounded", options={"xatol": 1e-9})
    up = minimize_scalar(lambda k: upper(k, a, T0), **opts)
    lo = -minimize_scalar(lambda k: -lower(k, a, T0), **opts).fun
    root = brentq(lambda k: k - a - 3 * B4 * x2_harm(k, T0), 1e-3, 20.0)
    assert abs(root - up.x) < 1e-3
    assert lo < true < up.fun
    if a > 0:
        harm = f_harm(quantum_of(a), T0)
        assert harm < true
        text = f"{harm*1e3:9.2f}"
    else:
        text = "     none"
    print(f"{a:7.3f}  {text} {true*1e3:9.2f}    {lo*1e3:9.2f}    {up.fun*1e3:9.2f}")
print(f"self-consistent force constant at a = -1: {root:.3f} eV/A^2")

# Slope of F with a equals half the mean square displacement
step = 1e-3
slope = (f_levels(solve(step)[0], T0) - f_levels(solve(-step)[0], T0)) / (2 * step)
lev0, x2_0 = solve(0.0)
msd = mean_levels(lev0, x2_0, T0)
assert abs(slope / (msd / 2) - 1) < 1e-4
msd_cl = gamma(0.75) / gamma(0.25) * np.sqrt(4 * kT0 / B4)
assert abs(msd / msd_cl - 1) < 0.01     # small quantum correction remains
ah = 1e-3
h_slope = (f_harm(quantum_of(ah * 1.001), T0)
           - f_harm(quantum_of(ah * 0.999), T0)) / (0.002 * ah)
assert abs(h_slope / (kT0 / (2 * ah)) - 1) < 1e-3
print(f"a = 0: true <x^2> = {msd:.5f} A^2, classical {msd_cl:.5f} A^2")
print(f"a = 0.001: harmonic <x^2> = {x2_harm(ah, T0):.2f} A^2")

# Closed classical result at a = 0 and leading quantum correction
z0 = (np.sqrt(MASS * kT0 / (2 * np.pi * HBAR2))
      * 0.5 * gamma(0.25) * (4 * kT0 / B4)**0.25)
assert abs(-kT0 * np.log(z0) - classical(0.0, T0)[0]) < 1e-8
for a in (0.0, -1.0):
    f_cl, curvature = classical(a, T0)
    shift = f_levels(solve(a)[0], T0) - f_cl
    wigner = HBAR2 * curvature / (24 * MASS * kT0)
    assert abs(shift / wigner - 1) < 0.05
    print(f"a = {a:.0f}: classical F = {f_cl*1e3:.2f} meV, "
          f"quantum shift {shift*1e3:.3f}, formula {wigner*1e3:.3f} meV")

# First anharmonic correction for a stiff mode
stiff = 10.0
exact = f_levels(solve(stiff)[0], T0) - f_harm(quantum_of(stiff), T0)
first = 0.75 * B4 * x2_harm(stiff, T0)**2
assert abs(exact / first - 1) < 0.03    # next order is about one per cent
print(f"a = 10: F - F_harm = {exact*1e3:.4f} meV, first order {first*1e3:.4f} meV")

# The double well and the two-phase comparison
A_WELL, E_AB = -1.0, 0.060
well = solve(A_WELL)[0]
w_abs = quantum_of(-A_WELL)
print(f"double well: depth {A_WELL**2/(4*B4)*1e3:.1f} meV, "
      f"minima at +-{np.sqrt(-A_WELL/B4):.3f} A")
print(f"imaginary mode: {w_abs*1e3:.2f}i meV = {w_abs*PER_CM:.1f}i cm^-1")
modes_a = np.array([0.012, 0.015])
modes_b = np.array([0.014, 0.018, 0.020])
print("phase A quanta (meV):", np.round(modes_a * 1e3, 1), "+ double well")
print("phase B quanta (meV):", np.round(modes_b * 1e3, 1),
      f" E_A - E_B = {E_AB*1e3:.0f} meV")


def df_drop(T, scale=1.0):
    r = np.sqrt(scale)
    return E_AB + np.sum(f_harm(modes_a / r, T)) - np.sum(f_harm(modes_b / r, T))


def df_true(T):
    return df_drop(T) + f_levels(well, T)


def df_abs(T):
    return df_drop(T) + f_harm(w_abs, T)


print("F_A - F_B in meV")
print("   T/K   well mode F      true   discarded   modulus")
for T in (100.0, 300.0, 600.0, 1000.0):
    print(f"{T:6.0f} {f_levels(well, T)*1e3:12.2f} {df_true(T)*1e3:10.2f}"
          f" {df_drop(T)*1e3:10.2f} {df_abs(T)*1e3:10.2f}")
t_true = brentq(df_true, 50, 1000)
t_abs = brentq(df_abs, 50, 2000)
scan = np.array([df_drop(T) for T in np.arange(5.0, 3001.0, 5.0)])
assert scan.min() > 0
hot = 2000.0
limit = E_AB + KB * hot * np.log(KB * hot * np.prod(modes_a) / np.prod(modes_b))
assert abs(df_drop(hot) - limit) < 2e-4     # residual quantum terms
print(f"transition: true {t_true:.1f} K, with modulus {t_abs:.1f} K")
print(f"discarded: no transition, smallest F_A - F_B = {scan.min()*1e3:.2f} meV (5-3000 K)")

# Heat capacity: pure quartic limit 3/4 k, and the count in phase A
c_quartic = heat_capacity(lev0, 1000.0)
assert abs(c_quartic - 0.75) < 5e-3
c_two = sum(heat_capacity((np.arange(5000) + 0.5) * w, 1000.0) for w in modes_a)
c_three = sum(heat_capacity((np.arange(5000) + 0.5) * w, 1000.0) for w in modes_b)
c_well = heat_capacity(well, 1000.0)
assert abs(c_two - 2) < 0.02 and abs(c_three - 3) < 0.02
print(f"heat capacity at 1000 K in k: pure quartic mode {c_quartic:.4f}")
print(f"  phase B {c_three:.3f}, A true {c_two+c_well:.3f}, A discarded {c_two:.3f}")

# All masses multiplied by four: only the discarded count responds classically
Tm = 600.0
heavy = solve(A_WELL, mass=4 * MASS)[0]
shift_true = df_drop(Tm, 4.0) + f_levels(heavy, Tm) - df_true(Tm)
shift_drop = df_drop(Tm, 4.0) - df_drop(Tm)
false_shift = KB * Tm * np.log(2)
assert abs(shift_true) < 0.02 * false_shift
assert abs(abs(shift_drop) / false_shift - 1) < 0.03
print(f"masses x4 at 600 K: F_A - F_B shifts by {shift_true*1e3:.2f} meV (true), "
      f"{shift_drop*1e3:.2f} meV (discarded)")


# Brillouin zone: force constant a + g (6 - 2 sum cos q), in units of g
def band(n, offset=0.0):
    c = 2 * np.cos(2 * np.pi * (np.arange(n) + offset) / n)
    return 6 - c[:, None, None] - c[None, :, None] - c[None, None, :]


zone = quad(lambda s: np.exp(-np.exp(s)) - i0e(2 * np.exp(s))**3,
            -30, 30, limit=400)[0]
mesh = np.mean(np.log(band(64, 0.5)))
assert abs(zone - mesh) < 1e-4
print(f"zone average of ln(force constant/g) at a = 0: {zone:.5f}, mesh {mesh:.5f}")
for n in (4, 8):
    fall = np.mean(np.log(band(n) + 1e-6)) - np.mean(np.log(band(n) + 1e-8))
    assert abs(fall * n**3 / np.log(100) - 1) < 1e-3
    print(f"  {n}^3 mesh with q = 0: average falls {fall:.5f} per 100-fold drop of a")
fractions = {n: np.mean(band(n) < 1.0) for n in (2, 4, 8, 64, 100)}
assert abs(fractions[64] / fractions[100] - 1) < 0.03
print("imaginary fraction at a = -g (%):",
      ", ".join(f"N={n}: {100*v:.2f}" for n, v in fractions.items()))
print("checks complete")
```

Printed output:

```
mass 50 u, b = 10 eV/A^4, T = 300 K, kT = 25.85 meV
harmonic F falls by 59.53 meV when a falls 100-fold
crossover force constant sqrt(b kT) = 0.508 eV/A^2
F of the mode at 300 K in meV; a in eV/A^2
      a   harmonic      true   lower bound  upper bound
  4.000      -8.41     -8.09        -8.30        -8.09
  1.000     -26.73    -23.68       -25.34       -23.51
  0.100     -56.62    -34.40       -39.58       -33.42
  0.010     -86.39    -35.88       -41.75       -34.71
  0.001    -116.16    -36.04       -41.98       -34.84
  0.000       none    -36.06       -42.01       -34.86
 -1.000       none    -63.33       -83.61       -54.50
self-consistent force constant at a = -1: 0.515 eV/A^2
a = 0: true <x^2> = 0.03442 A^2, classical 0.03437 A^2
a = 0.001: harmonic <x^2> = 25.85 A^2
a = 0: classical F = -36.19 meV, quantum shift 0.139, formula 0.139 meV
a = -1: classical F = -63.53 meV, quantum shift 0.201, formula 0.202 meV
a = 10: F - F_harm = 0.0603 meV, first order 0.0609 meV
double well: depth 25.0 meV, minima at +-0.316 A
imaginary mode: 9.14i meV = 73.7i cm^-1
phase A quanta (meV): [12. 15.] + double well
phase B quanta (meV): [14. 18. 20.]  E_A - E_B = 60 meV
F_A - F_B in meV
   T/K   well mode F      true   discarded   modulus
   100       -27.64      19.66      47.30      48.21
   300       -63.33      -6.28      57.05      30.32
   600      -132.45     -41.18      91.27       1.76
  1000      -238.17     -81.57     156.61     -36.67
transition: true 250.5 K, with modulus 618.4 K
discarded: no transition, smallest F_A - F_B = 47.23 meV (5-3000 K)
heat capacity at 1000 K in k: pure quartic mode 0.7493
  phase B 2.990, A true 2.672, A discarded 1.996
masses x4 at 600 K: F_A - F_B shifts by 0.25 meV (true), 36.17 meV (discarded)
zone average of ln(force constant/g) at a = 0: 1.67339, mesh 1.67339
  4^3 mesh with q = 0: average falls 0.07196 per 100-fold drop of a
  8^3 mesh with q = 0: average falls 0.00899 per 100-fold drop of a
imaginary fraction at a = -g (%): N=2: 12.50, N=4: 1.56, N=8: 1.37, N=64: 1.83, N=100: 1.82
checks complete
```
